\section*{Orbital Weights of a Silicon Dangling Bond from Hyperfine Couplings}

\section*{Problem}

A dangling bond in amorphous silicon holds one unpaired electron. When the threefold-coordinated central atom is the isotope silicon-29, which has nuclear spin $1/2$, the electron resonance is split by the hyperfine interaction $\mathbf S\cdot\mathbf A\cdot\mathbf I$. The tensor $\mathbf A$ is axial, with principal values
\begin{equation}
A_\parallel=A_{\rm iso}+2b,\qquad A_\perp=A_{\rm iso}-b .
\label{principal}
\end{equation}
The given couplings are
\[
A_{\rm iso}=-0.80\ \mu\text{eV},\qquad b=-0.23\ \mu\text{eV}.
\]
Describe the unpaired orbital near the central atom by
\begin{equation}
\psi=\eta\,(\alpha\,\phi_s+\beta\,\phi_p),\qquad \alpha^2+\beta^2=1,
\label{orbital}
\end{equation}
where $\phi_s$ and $\phi_p$ are the normalized $3s$ and $3p$ orbitals of the free atom, with real coefficients, and $\phi_p$ points along the unit vector $\mathbf n$. The remaining probability $1-\eta^2$ lies on other atoms. For the free atom use
\[
|\phi_s(0)|^2=3.810\ \text{bohr}^{-3},\qquad
\langle r^{-3}\rangle_p=2.042\ \text{bohr}^{-3}.
\]
These values are computed by nonrelativistic restricted open-shell Hartree--Fock for the triplet ground term. They leave out electron correlation and relativity. A change of the Gaussian basis moves the contact density by about 0.1\,\%. The choice of effective Fock operator, which separates the $3s$ orbital from the other closed shells, moves it by about 0.7\,\%. The nuclear $g$ factor is $g_n=-1.11$.

\begin{enumerate}
\item[(a)] Derive the contact and dipolar parts of $\mathbf A$, and express the weights $w_s=\eta^2\alpha^2$ and $w_p=\eta^2\beta^2$ through the couplings.
\item[(b)] Evaluate the weights, the localization $\eta^2$ on the central atom, and the $s$ fraction of the hybrid. Compare with a fully localized $sp^3$ orbital.
\item[(c)] Suppose that the spectrum had given the magnitudes $|A_\parallel|$ and $|A_\perp|$ without their signs. Which sign choices are compatible with the model?
\item[(d)] Estimate how far the answer depends on the atomic reference and on the main neglected effects.
\end{enumerate}

\section*{Solution}

\subsection*{(a) From the orbital to the hyperfine tensor}

\paragraph{The interaction.} The electron and nuclear moments are
\[
\boldsymbol\mu_e=-g_e\mu_B\mathbf S,\qquad
\boldsymbol\mu_n=g_n\mu_N\mathbf I,\qquad g_e>0 .
\]
The electron has energy $-\boldsymbol\mu_e\cdot\mathbf B_n$ in the field of the nucleus. Away from the nucleus this is a dipole field. At the nucleus there is an additional term, whose strength follows from the volume integral of $\mathbf B_n=\nabla\times\mathbf a$ over a ball of radius $R$. Here $\mathbf a$ is the vector potential, and on the surface, with outward normal $\mathbf u$,
\[
\mathbf a=\frac{\mu_0}{4\pi}\frac{\boldsymbol\mu_n\times\mathbf u}{R^2}.
\]
The integral theorem for a curl gives
\begin{align}
\int_{\rm ball}\mathbf B_n\,dV
&=\oint \mathbf u\times\mathbf a\,dS
=\frac{\mu_0}{4\pi R^2}\oint
\left[\boldsymbol\mu_n-\mathbf u(\mathbf u\cdot\boldsymbol\mu_n)\right]dS
\nonumber\\
&=\frac{\mu_0}{4\pi R^2}\,4\pi R^2\left(1-\frac13\right)\boldsymbol\mu_n
=\frac23\,\mu_0\boldsymbol\mu_n ,
\end{align}
because the average of $u_iu_j$ over directions is $\delta_{ij}/3$. The dipole field outside any small sphere averages to zero over angle, so the whole integral belongs to the origin. It is represented by $\frac23\mu_0\boldsymbol\mu_n\delta(\mathbf r)$. The same factor holds for a current loop of finite size: for a loop whose radius is 0.4 of the ball radius, quadrature gives 0.666667.

The complete field is therefore
\[
\mathbf B_n=\frac{\mu_0}{4\pi}\left[
\frac{3\mathbf u(\mathbf u\cdot\boldsymbol\mu_n)-\boldsymbol\mu_n}{r^3}
+\frac{8\pi}{3}\boldsymbol\mu_n\delta(\mathbf r)\right].
\]
The minus sign in $-\boldsymbol\mu_e\cdot\mathbf B_n$ cancels the minus sign of the electron moment. Averaging over the orbital then gives
\begin{equation}
A_{ij}=K\left[\frac{8\pi}{3}|\psi(0)|^2\delta_{ij}
+\int|\psi|^2\,\frac{3u_iu_j-\delta_{ij}}{r^3}\,d^3r\right].
\label{tensor}
\end{equation}
In atomic units $\mu_0/4\pi=\alpha_{\rm fs}^2$, with $\alpha_{\rm fs}$ the fine-structure constant, while $\mu_B=1/2$ and $\mu_N=1/(2m_p)$. The prefactor is thus
\begin{equation}
K=\frac{\mu_0}{4\pi}g_e\mu_Bg_n\mu_N
=\frac{\alpha_{\rm fs}^2g_eg_n}{4m_p}.
\label{K}
\end{equation}
It is negative for silicon-29 because $g_n$ is negative. The orbital magnetism induced by spin--orbit coupling is left out of \eqref{tensor}.

\paragraph{Contact part.} A $p$ orbital vanishes at the nucleus. If the part of the wave function on other atoms is negligible there, \eqref{orbital} gives $|\psi(0)|^2=\eta^2\alpha^2|\phi_s(0)|^2$, and hence
\begin{equation}
A_{\rm iso}=w_sA_s,\qquad
A_s=\frac{8\pi}{3}K|\phi_s(0)|^2 .
\label{As}
\end{equation}
The dipolar part has zero trace, since $3u_iu_i-\delta_{ii}=3-3=0$, so it adds nothing to $A_{\rm iso}$.

\paragraph{Dipolar part.} Write $\phi_s=R_s/\sqrt{4\pi}$ and $\phi_p=\sqrt{3/4\pi}\,R_p\,(\mathbf n\cdot\mathbf u)$. The density contains three kinds of term.

The $s$--$s$ term is isotropic, and $3u_iu_j-\delta_{ij}$ averages to zero over directions. The angular integral must be done before the radial one, because the radial integral alone diverges at the origin. This order is the one used above to separate the contact term. The $s$--$p$ cross term is odd under $\mathbf u\to-\mathbf u$, whereas the tensor is even, so it also vanishes.

For the $p$--$p$ term, denote an average over directions by a bar. Symmetry requires
\[
\overline{u_iu_ju_ku_l}=\frac{1}{15}
\left(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}\right),
\]
where the factor follows from setting $i=j$, $k=l$ and summing: the left side is 1 and the bracket is $9+3+3=15$. Contraction with $n_kn_l$ gives
\[
\overline{u_iu_j(\mathbf n\cdot\mathbf u)^2}
=\frac{\delta_{ij}+2n_in_j}{15}.
\]
The angular factor of the $p$ density is $3(\mathbf n\cdot\mathbf u)^2$, so
\begin{align}
3\,\overline{(\mathbf n\cdot\mathbf u)^2(3u_iu_j-\delta_{ij})}
&=3\left[\frac{3(\delta_{ij}+2n_in_j)}{15}-\frac{\delta_{ij}}{3}\right]
\nonumber\\
&=\frac65n_in_j-\frac25\delta_{ij}
=\frac25\,(3n_in_j-\delta_{ij}).
\end{align}
The last bracket has eigenvalue $2$ along $\mathbf n$ and $-1$ across it. Comparison with \eqref{principal} identifies
\begin{equation}
b=w_pB_p,\qquad B_p=\frac25K\langle r^{-3}\rangle_p .
\label{Bp}
\end{equation}

\paragraph{Inversion.} The two couplings determine the two weights separately:
\begin{equation}
w_s=\frac{A_{\rm iso}}{A_s},\qquad
w_p=\frac{b}{B_p},\qquad
\eta^2=w_s+w_p,\qquad
f_s=\frac{w_s}{\eta^2}.
\label{weights}
\end{equation}
Here $f_s=\alpha^2$ is the $s$ fraction of the hybrid. As a test, a hybrid with $w_s=0.17$ and $w_p=0.46$, pointing along $(1,2,-2)/3$, was built from the computed atomic orbitals. Its full tensor was integrated in three dimensions and diagonalized. Equation \eqref{weights} returned 0.1700 and 0.4600.

The weights are populations defined by the choice of atomic orbitals. They are not observables, and \eqref{weights} assumes that the orbital keeps its free-atom shape close to the nucleus.

\subsection*{(b) Numerical weights}

\paragraph{Reference couplings.} With $\alpha_{\rm fs}^2=5.325\times10^{-5}$, $g_e=2.0023$ and $m_p=1836.15$, equation \eqref{K} gives, after conversion from atomic units,
\[
K=-0.4385\ \mu\text{eV bohr}^3 .
\]
From \eqref{As} and \eqref{Bp},
\begin{align*}
A_s&=\frac{8\pi}{3}(-0.4385)(3.810)\ \mu\text{eV}=-14.0\ \mu\text{eV},\\
B_p&=\frac25(-0.4385)(2.042)\ \mu\text{eV}=-0.358\ \mu\text{eV}.
\end{align*}
The contact reference is about 39 times the dipolar one. A small $s$ admixture can therefore dominate the splitting even when the orbital is mainly $p$.

The quality of the Gaussian basis near the nucleus can be judged on the one-electron ion with $Z=14$, for which $|\phi_{1s}(0)|^2=Z^3/\pi$ and $\langle r^{-3}\rangle_{2p}=Z^3/24$ in the nonrelativistic point-nucleus problem. The basis gives 0.9986 and 0.9999 of these values. Its error is much smaller than the physical uncertainties found in part (d).

\paragraph{Weights.} Keeping an extra digit in the reference couplings,
\begin{align*}
w_s&=\frac{-0.80}{-13.995}=0.057,&
w_p&=\frac{-0.23}{-0.3582}=0.642,\\
\eta^2&=0.057+0.642=0.70,&
f_s&=\frac{0.0572}{0.6993}=0.082 .
\end{align*}
With this reference, about 70\,\% of the unpaired electron is on the central atom. The hybrid there is about 8\,\% $s$ and 92\,\% $p$. The other 30\,\% follows from normalization; the central-atom couplings do not show where it is. Locating it would require the hyperfine couplings of the neighbouring nuclei.

Because $w_p$ makes up 92\,\% of $\eta^2$, the localization rests on the smaller of the two couplings. With everything else fixed, a 10\,\% increase of $|b|$ raises $\eta^2$ by 0.064, whereas a 10\,\% increase of $|A_{\rm iso}|$ raises it by 0.006.

\paragraph{Comparison with $sp^3$.} For a fully localized ideal $sp^3$ orbital, $w_s=1/4$ and $w_p=3/4$. The same references then predict
\[
A_{\rm iso}=\frac{-13.995}{4}\ \mu\text{eV}=-3.50\ \mu\text{eV},\qquad
b=\frac34(-0.3582)\ \mu\text{eV}=-0.27\ \mu\text{eV}.
\]
The given $b$ is 86\,\% of the ideal value, but the given $A_{\rm iso}$ is only 23\,\% of it. Delocalization alone would reduce both couplings by the same factor $\eta^2$. The unequal reduction shows, within the model, that the orbital has also lost $s$ character. In the opposite limit of a pure $p$ orbital, $A_{\rm iso}$ would vanish and the principal values would be $2b$ and $-b$.

\subsection*{(c) What the signs decide}

In a strong field along a principal axis, with $A$ the principal value, the levels to first order are
\[
E(m_S,m_I)=g_e\mu_BB\,m_S-g_n\mu_NB\,m_I+A\,m_Sm_I .
\]
An electron transition changes $m_S$ from $-1/2$ to $1/2$ at fixed $m_I$, and costs $g_e\mu_BB+A\,m_I$. The two lines, $m_I=\pm1/2$, are therefore separated by $|A|$. The given couplings correspond to
\[
A_\parallel=-0.80-0.46=-1.26\ \mu\text{eV},\qquad
A_\perp=-0.80+0.23=-0.57\ \mu\text{eV}.
\]
Diagonalizing the four-level spin Hamiltonian at 0.34 T gives separations of 1.260 and 0.570 $\mu$eV, so the first-order reading is adequate at this field.

The separations do not contain the signs. Solving \eqref{principal} for the two couplings gives
\begin{equation}
A_{\rm iso}=\frac{A_\parallel+2A_\perp}{3},\qquad
b=\frac{A_\parallel-A_\perp}{3}.
\end{equation}
There are four sign choices.

If both principal values are negative, the given couplings return. If both are positive, $A_{\rm iso}$ and $b$ are positive while $A_s$ and $B_p$ are negative, so both weights would be negative. This is impossible for the squared coefficients of an orbital.

If $A_\parallel=-1.26\ \mu$eV and $A_\perp=+0.57\ \mu$eV, then
\[
A_{\rm iso}=\frac{-1.26+1.14}{3}\ \mu\text{eV}=-0.04\ \mu\text{eV},\qquad
b=\frac{-1.26-0.57}{3}\ \mu\text{eV}=-0.61\ \mu\text{eV}.
\]
The $p$ weight would be $0.61/0.3582=1.70$, more than the one electron available. Reversing both signs of this pair gives $w_p=-1.70$, which is also impossible. Within this model, only the choice with both principal values negative survives. The argument works here because the rejected weight exceeds one: it is 1.70 with this reference and 1.30 with the LDA reference of part (d). A reference with a still larger $\langle r^{-3}\rangle_p$ would narrow the margin further. For a defect with smaller couplings, the mixed-sign choice could give an allowed $w_p$, and the relative sign would then have to be found by another measurement.

\subsection*{(d) Reliability of the result}

\paragraph{Choice of atomic reference.} The free atom has configuration $3s^23p^2$, whereas a tetrahedrally bonded atom is closer to $3s^13p^3$. The references were therefore recomputed for the quintet $3s^13p^3$ state, first with Hartree--Fock and then with the local density approximation (LDA; Slater exchange and VWN correlation). The given couplings are held fixed.

\begin{center}
\begin{tabular}{lccccc}
Reference & $\langle r^{-3}\rangle_p$ & $w_s$ & $w_p$ & $\eta^2$ & $f_s$\\
\hline
$s^2p^2$, Hartree--Fock & 2.04 & 0.057 & 0.642 & 0.70 & 0.082\\
$s^1p^3$, Hartree--Fock & 2.25 & 0.056 & 0.584 & 0.64 & 0.088\\
$s^1p^3$, LDA & 2.68 & 0.045 & 0.489 & 0.53 & 0.085
\end{tabular}
\end{center}

The second column is in bohr$^{-3}$. At fixed method, the change of configuration raises $\langle r^{-3}\rangle_p$ by 10\,\% and lowers $\eta^2$ from 0.70 to 0.64. At fixed configuration, the change from Hartree--Fock to LDA raises it by a further 20\,\% and lowers $\eta^2$ to 0.53. A reference orbital with a larger $\langle r^{-3}\rangle_p$ gives a larger dipolar coupling per electron, so less $p$ weight is needed to account for the same $b$.

The $s$ fraction depends on the references only through their ratio. Dividing numerator and denominator of $f_s$ by $w_s$ gives
\[
f_s=\left[1+\frac{b}{A_{\rm iso}}\frac{A_s}{B_p}\right]^{-1}.
\]
It is therefore insensitive to a change that scales both references alike. From Hartree--Fock to LDA, $|A_s|$ grows by 25\,\% and $|B_p|$ by 20\,\%, so $f_s$ changes by only 4\,\%, while $\eta^2$ falls by 17\,\%. The change of configuration instead raises $|B_p|$ by 10\,\% but $|A_s|$ by only 2\,\%, and $f_s$ then changes by 8\,\%, about the same relative amount as $\eta^2$. Since $\eta^2$ shifts in both steps, a quoted localization needs its atomic reference stated beside it. These three rows show a sensitivity; they are not bounds on the true value.

\paragraph{Core polarization.} Equation \eqref{As} assumes that paired $s$ electrons have no net spin at the nucleus. This holds when both spins share one spatial orbital. Exchange with the unpaired $p$ electron acts differently on the two spins, so their orbitals separate slightly and leave the spin density
\[
\rho_c=\sum_{s}\left(|\phi_{s\uparrow}(0)|^2-|\phi_{s\downarrow}(0)|^2\right).
\]
Unrestricted Hartree--Fock for the triplet atom gives $\rho_c=-0.077$ bohr$^{-3}$ per $3p$ spin. If this effect scales with $w_p$, its contribution to the isotropic coupling is
\[
A_c=\frac{8\pi}{3}K\rho_cw_p
=\frac{8\pi}{3}(-0.4385)(-0.0771)(0.642)\ \mu\text{eV}
=+0.18\ \mu\text{eV}.
\]
Its magnitude is 23\,\% of the given $|A_{\rm iso}|$, and its sign is opposite. The direct $s$ contribution must then be $-0.80-0.18=-0.98\ \mu$eV, which gives
\[
w_s=\frac{-0.98}{-13.995}=0.070 .
\]
With $w_p$ held fixed, $f_s$ rises from 0.08 to $0.070/0.712=0.10$.

Spin polarization also acts on the dipolar coupling, on which the localization mainly rests. For the triplet atom, unrestricted Hartree--Fock gives a dipolar tensor 15\,\% larger than the restricted calculation. If $|B_p|$ is increased by this factor, $w_p$ falls from 0.642 to 0.557. The contact correction $A_c$ then becomes $+0.16\ \mu$eV and $w_s=0.068$, so that $\eta^2=0.63$ and $f_s=0.11$.

These are estimates of size, not established corrections. The scaling with $w_p$ is rough: for the single $3p$ spin of the ion Si$^+$, the same method gives $\rho_c=-0.050$ bohr$^{-3}$ instead of $-0.077$. Electron correlation, which is left out, may change these numbers further. The atomic calculation includes the polarization of the $3s$ pair, and in the solid these electrons take part in bonds.

\paragraph{Relativity and distant spin.} For a hydrogen-like $1s$ electron with $Z=14$, relativity increases the contact coupling by 1.6\,\%. An increase of this size in $|A_s|$ would lower $w_s$ from 0.057 to 0.056. The valence factor need not equal the $1s$ factor, so this indicates only the scale.

The spin outside the central orbitals also produces a dipole field at the nucleus. As a point dipole at distance $R$ in a direction at angle $\theta$ to the axis, it contributes $K(1-\eta^2)(3\cos^2\theta-1)/R^3$ to $A_\parallel$. Placed on the axis at a rough bond length of 2.35 \AA, it contributes $-0.0015\ \mu$eV to $b$, or 0.65\,\% of the given value. If it is shared equally by three tetrahedral back-bond neighbours, then $\cos^2\theta=1/9$. The angular factor changes from $2$ to $-2/3$, so the contribution is one third as large and of opposite sign. Overlap between the central orbitals and those of the neighbours is not included in these estimates, and its effect on the contact coupling need not be small. A neighbour orbital that is made orthogonal to the core of the central atom has an amplitude at the nucleus, which interferes with the central $3s$ amplitude. In the extreme case where all the outside spin occupies one neighbour $3p$ orbital pointing at the nucleus, Hartree--Fock atomic orbitals give a cross term about as large as the given $A_{\rm iso}$. The value of $w_s$ therefore holds only within the model that neglects this interference.

\paragraph{Relation to real amorphous silicon.} In the field units of a spectrometer, obtained by dividing by $g_e\mu_B$, the given couplings have magnitudes of 6.9 and 2.0 mT. These are rough typical sizes for dangling bonds in hydrogenated amorphous silicon. A real film contains many different sites, which breaks the assumption of a single orbital. Equations \eqref{As} and \eqref{Bp} are linear, so if the given couplings are true sample means and the references are the same for all sites, $w_s$, $w_p$ and $\eta^2$ are also sample means. Positions of line maxima need not be such means.

The hybrid fraction is a ratio and does not average in this way. Suppose that half the sites have $w_s=0.0286$ and half have $w_s=0.0858$, all with $w_p=0.6422$. The mean $s$ weight is still 0.0572, but the mean hybrid fraction is
\[
\frac12\left(\frac{0.0286}{0.6708}+\frac{0.0858}{0.7280}\right)=0.080,
\]
instead of 0.082. Even this $\pm50\,\%$ spread in $w_s$ matters less than core polarization. For the localization, the largest of the effects sized here is the atomic reference, which moves $\eta^2$ from 0.70 to 0.53. The given couplings thus indicate an orbital that is mostly $p$-like, with somewhat more than half of its weight on the central atom for each reference in the table, if spin polarization and overlap with neighbouring orbitals are left out. In the Hartree--Fock estimate for the triplet atom, spin polarization lowers the localization from 0.70 to 0.63. Most of the values behind these estimates are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
nuclear g factor of silicon-29 (input): -1.11
hyperfine constant K: -0.43850 micro-eV bohr^3
loop field integral / (mu0 m): 0.666667
basis test, contact density / exact ion value: 0.99856
basis test, <r^-3> / exact ion value: 0.99994
virial test, -E/T of the atom: 1.0000004
ground-term HF |psi_3s(0)|^2: 3.810 bohr^-3
ground-term HF <r^-3>_3p: 2.042 bohr^-3
reference A_s: -13.995 micro-eV
reference B_p: -0.3582 micro-eV
hybrid test, s weight put in / recovered: 0.1700 / 0.1700
hybrid test, p weight put in / recovered: 0.4600 / 0.4600
given A_iso: -0.80 micro-eV = -6.90 mT
given b: -0.23 micro-eV = -1.98 mT
A_par: -1.26 micro-eV
A_perp: -0.57 micro-eV
magnetic field of the splitting test: 0.34 T
line splitting, field parallel: 1.26000 micro-eV
line splitting, field perpendicular: 0.57000 micro-eV
s weight w_s: 0.0572
p weight w_p: 0.6422
localization eta^2: 0.6993
spin outside the central 3s,3p orbitals: 0.3007
s fraction of the hybrid: 0.0817
p-to-s ratio of the hybrid: 11.23
s1p3 HF |psi_3s(0)|^2: 3.868 bohr^-3
s1p3 HF <r^-3>_3p: 2.246 bohr^-3
s1p3 HF A_s, B_p: -14.210, -0.3940 micro-eV
s1p3 HF w_s, w_p: 0.0563, 0.5838
s1p3 HF localization: 0.6401
s1p3 HF s fraction of the hybrid: 0.0880
s1p3 LDA |psi_3s(0)|^2: 4.820 bohr^-3
s1p3 LDA <r^-3>_3p: 2.684 bohr^-3
s1p3 LDA A_s, B_p: -17.705, -0.4708 micro-eV
s1p3 LDA w_s, w_p: 0.0452, 0.4885
s1p3 LDA localization: 0.5337
s1p3 LDA s fraction of the hybrid: 0.0847
UHF nuclear spin density per 3p spin: -0.0771 bohr^-3
core-polarization part of A_iso: 0.1819 micro-eV
core part / given A_iso: -22.7 %
w_s after removing the core part: 0.0702
relativistic contact enhancement (1s ion): 1.0159
neighbour distance (rough input): 2.35 angstrom
axial coupling of outside spin, on axis: -0.00151 micro-eV
outside-spin coupling / given b: 0.65 %
\end{verbatim}
